# How a supported metal particle responds to a change in surface energy

## Question

A metal particle sits on an oxide in its equilibrium shape. The model stands for copper on the basal plane of sapphire, with an fcc (111) plane assumed parallel to the oxide surface. One condition is changed at a time:

- **A.** An interface treatment lowers the interface energy.
- **B.** An adsorbate on the oxide lowers the energy of the bare oxide surface.
- **C.** An adsorbate on the metal lowers the energy of all its exposed facets.
- **D.** The driving force for condensation is doubled.

How do the height of a particle of fixed volume and the nucleation barrier respond?

## Premises and baseline

The free crystal is assumed to be an octahedron bounded by eight {111} facets of equal energy $\gamma$, in all four cases. The oxide is flat and rigid. Strain, edge energies and the energy of the contact line are left out.

The energies are assumed parameters: $\gamma$ = 1.5 J/m², bare oxide $\gamma_{sub}$ = 1.2 J/m², interface $\gamma_{int}$ = 1.8 J/m². The numerical results therefore belong to the model. In A, B and C the named energy falls by 0.3 J/m² and the other two stay fixed. The particle volume is $V$ = 4000 nm³.

The work of adhesion follows from the Dupré relation, with each surface energy taken in the ambient at hand:

$$W_{adh}=\gamma+\gamma_{sub}-\gamma_{int}.$$

Its baseline value is 0.900 J/m².

## The construction

Let $h_j$ be the distance from a fixed centre to the plane of facet $j$, counted positive along the outward normal, and $A_j$ the facet area. The contact plane is one of these facets. Creating it costs $\gamma_{int}$ and removes bare oxide, so its effective energy is $\gamma_{int}-\gamma_{sub}$. The total surface energy is

$$\Phi=\sum_j\gamma_jA_j .$$

The volume is $V=\frac13\sum_j h_jA_j$, and displacing the facets changes it by $dV=\sum_j A_j\,dh_j$. Together these give $\sum_j h_j\,dA_j=2\,dV$. If $h_j=L\gamma_j$ with one common $L$, then $d\Phi=2\,dV/L$, which vanishes at fixed volume. Winterbottom's theorem identifies this stationary shape as the minimum for $0<W_{adh}<2\gamma$.

The particle is thus the free Wulff shape of the same $L$, cut at a depth $L(\gamma_{int}-\gamma_{sub})$ below its centre. A negative depth means a cut above the centre. The top facet lies $L\gamma$ above the centre, so the height is

$$H=L(\gamma+\gamma_{int}-\gamma_{sub})=L(2\gamma-W_{adh}).$$

One ratio fixes the shape:

$$c=\frac{\gamma_{int}-\gamma_{sub}}{\gamma}=1-\frac{W_{adh}}{\gamma},\qquad -1<c<1 .$$

## Retained volume and height

Write $h=L\gamma$. At height $t$ above the centre, three side facets bound an equilateral triangle of inradius $r=(3h-t)/\sqrt8$. The other three cut off its corners along lines at distance $r'=(3h+t)/\sqrt8$ from the axis. The cross-section is

$$A(t)=3\sqrt3\,r^2-\sqrt3\,(2r-r')^2=\tfrac{3\sqrt3}{4}\,(3h^2-t^2).$$

Integration from $-h$ to $h$ gives the free volume $4\sqrt3\,h^3$. Integration from $-ch$ to $h$ gives the supported volume. Their ratio is the retained fraction

$$f(c)=\frac{8+9c-c^3}{16}=\frac{(1+c)(8+c-c^2)}{16}.$$

For fixed $V$, setting $V=4\sqrt3\,h^3f$ and $H=h(1+c)$ yields

$$H^3=\frac{4V}{\sqrt3}\,\frac{(1+c)^2}{8+c-c^2},\qquad
\frac{d\ln H}{dc}=\frac{5+c}{(1+c)(8+c-c^2)} .$$

The derivative is positive throughout $-1<c<1$: a larger $c$ means a taller particle.

## Nucleation barrier

Let $\Delta\mu>0$ be the free energy gained per condensed atom and $\Omega$ the volume per atom. The nucleus keeps its equilibrium shape as it grows, so $V=vL^3$ with constant $v$. From $h_j=L\gamma_j$ it follows that $\Phi=3V/L=3vL^2$, and

$$\Delta G(L)=3vL^2-\frac{\Delta\mu}{\Omega}vL^3 .$$

The maximum lies at $L^*=2\Omega/\Delta\mu$ and has the height $\Delta G^*=vL^{*2}$. With $v=4\sqrt3\,\gamma^3f$,

$$\Delta G^*=4\sqrt3\,\gamma^3 f(c)\left(\frac{2\Omega}{\Delta\mu}\right)^2 .$$

At equal $\gamma$, $\Omega$ and $\Delta\mu$, the supported barrier is the free barrier times $f$.

## Prediction by reasoning

**A. Lower interface energy.** The ratio $c$ falls and adhesion rises. The particle becomes flatter. Since $f$ increases with $c$, the barrier falls.

**B. Lower oxide surface energy.** Covering the oxide now saves less energy. The ratio $c$ rises, the particle becomes taller and the barrier rises.

**C. Lower metal surface energy.** The difference $\delta=\gamma_{int}-\gamma_{sub}$ is positive and unchanged, so dividing it by a smaller $\gamma$ raises $c$. At fixed volume the particle becomes taller. The retained fraction also rises, but the barrier contains

$$\gamma^3f=\frac{8\gamma^3+9\delta\gamma^2-\delta^3}{16},$$

which increases with $\gamma$ when $\delta>0$. The barrier therefore falls.

**D. Doubled driving force.** Neither $c$ nor the prescribed volume changes, so the height of the fixed-volume particle stays the same. The critical $L^*$ halves, and the barrier drops to one quarter.

For the size of the height response, the slope at the baseline gives $\Delta H/H\approx(d\ln H/dc)\,\Delta c$. This estimate is −9.36 % for A, 9.36 % for B and 4.68 % for C.

## Calculation

The full formulas give the following values. Barriers are relative to the baseline, at the same $\Omega$ and, except in D, the same $\Delta\mu$.

| Case | $W_{adh}$ (J/m²) | $c$ | $f$ | $H$ (nm) | Change in $H$ (%) | Relative barrier |
|---|---|---|---|---|---|---|
| Baseline | 0.900 | 0.400 | 0.721 | 13.0 | 0 | 1 |
| A | 1.20 | 0.200 | 0.612 | 11.8 | −9.47 | 0.849 |
| B | 0.600 | 0.600 | 0.824 | 14.2 | 9.31 | 1.14 |
| C | 0.600 | 0.500 | 0.773 | 13.6 | 4.66 | 0.549 |
| D | 0.900 | 0.400 | 0.721 | 13.0 | 0 | 0.250 |

All signs agree with the predictions.

## What to take from the comparison

Cases B and C have the same work of adhesion, yet their barriers move in opposite directions. In B the free-crystal barrier is unchanged and the retained fraction decides. In C the factor $\gamma^3$ outweighs the larger retained fraction.

Case C also shows why the constraint must be stated. At fixed $L$, the height $H=L(\gamma+\gamma_{int}-\gamma_{sub})$ falls when $\gamma$ falls. At fixed volume, $L$ readjusts and the height rises. The first constraint describes the critical nucleus at a given driving force; the second describes a particle containing a given amount of metal.